# Depletion Width at a Charged Grain Boundary in Doped Ceria: a numerical check

```python
# Result under test: width of a fully depleted layer with immobile dopants,
#   width = sqrt(2 * eps0 * eps_r * V / (e * N)),
# V: potential drop across the layer, eps_r: relative permittivity,
# N: density of singly charged dopants, e: elementary charge.
# Setting: one side of a positive grain boundary in acceptor-doped ceria,
# where doubly charged oxygen vacancies are the mobile species.
# Working units: nm, V and elementary charges, unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq

EPS0 = const.epsilon_0 / const.e * 1e-9      # e/(V nm)


def depletion_width(volts, eps_r, density):
    return np.sqrt(2 * EPS0 * eps_r * volts / density)


def integrate_from_edge(volts, eps_r, density_cm3):
    """March Poisson's equation from the neutral edge until phi = volts.

    Returns the distance covered (nm) and the field there (V/nm)."""
    charge_si = const.e * density_cm3 * 1e6
    curvature = charge_si / (const.epsilon_0 * eps_r) * 1e-18  # V/nm^2

    def slope(distance, state):
        return [state[1], curvature]

    def reached(distance, state):
        return state[0] - volts

    reached.terminal = True
    run = solve_ivp(slope, (0, 50), [0.0, 0.0], events=reached,
                    rtol=1e-9, atol=1e-12, max_step=0.5)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0][1]


def thermal_factor(volts, temperature):
    """Charge-equivalent width with Boltzmann vacancies, divided by width."""
    u0 = 2 * volts * const.e / (const.k * temperature)
    return np.sqrt(1 - (1 - np.exp(-u0)) / u0)


def screening_length(eps_r, density, temperature):
    thermal_volts = const.k * temperature / const.e
    return np.sqrt(EPS0 * eps_r * thermal_volts / (2 * density))


def solved_thermal_width(volts, eps_r, density, temperature):
    """Solve the full vacancy problem and integrate its net charge."""
    u0 = 2 * volts * const.e / (const.k * temperature)
    length = screening_length(eps_r, density, temperature)
    reach = np.sqrt(2 * u0)
    mesh = np.linspace(0, reach + 20, 401)
    inside = np.clip(1 - mesh / reach, 0, None)
    guess = np.vstack([u0 * inside**2, -2 * u0 * inside / reach])
    result = solve_bvp(
        lambda s, y: np.vstack([y[1], 1 - np.exp(-y[0])]),
        lambda left, right: np.array([left[0] - u0, right[0]]),
        mesh, guess, tol=1e-7, max_nodes=20000)
    assert result.success
    fine = np.linspace(0, mesh[-1], 8001)
    net = 1 - np.exp(-result.sol(fine)[0])
    return length * np.sum((net[1:] + net[:-1]) / 2 * np.diff(fine))


# Inputs of the example
volts, eps_r, density_cm3 = 0.3, 30.0, 1e21
temperature, lattice = 800.0, 0.54           # rough values: K, nm
density = density_cm3 * 1e-21                # 1/nm^3

width = depletion_width(volts, eps_r, density)
peak_field = 2 * volts / width
area_charge = density * width

# Width, peak field, profile and charge against numerical integration
for v, er, n_cm3 in [(0.3, 30, 1e21), (0.6, 30, 1e20), (0.2, 80, 3e20)]:
    n = n_cm3 * 1e-21
    w = depletion_width(v, er, n)
    marched, field = integrate_from_edge(v, er, n_cm3)
    assert abs(marched / w - 1) < 1e-6
    assert abs(field / (2 * v / w) - 1) < 1e-6
    assert abs(EPS0 * er * field / (n * w) - 1) < 1e-6
    half_way, _ = integrate_from_edge(v / 4, er, n_cm3)
    assert abs(half_way / (w / 2) - 1) < 1e-6

# Thermal correction against the full boundary-value problem
for kelvin in (temperature, 200.0):
    solved = solved_thermal_width(volts, eps_r, density, kelvin)
    formula = width * thermal_factor(volts, kelvin)
    assert abs(solved / formula - 1) < 1e-4
    if kelvin == temperature:
        thermal_width = solved
    else:
        cold_width = solved
assert thermal_width < cold_width < width

# Magnitude of one dopant's potential at distance width, against its
# integrated field (an acceptor's own potential is negative)
single = 1 / (4 * np.pi * EPS0 * eps_r * width)
integrated, _ = quad(lambda r: 1 / (4 * np.pi * EPS0 * eps_r * r**2),
                     width, np.inf)
assert abs(integrated / single - 1) < 1e-6

# Trial loss of permittivity: uniform, and graded towards the interface
trial_drop = 0.20
low_width = depletion_width(volts, eps_r * (1 - trial_drop), density)


def graded_potential(w):
    def local_field(x):
        local_eps = eps_r * (1 - trial_drop * (1 - x / w))
        return density * (w - x) / (EPS0 * local_eps)
    return quad(local_field, 0, w)[0]


graded_width = brentq(lambda w: graded_potential(w) - volts, 0.1, 5)
assert low_width < graded_width < width

thermal_volts = const.k * temperature / const.e
interface_ratio = np.exp(-2 * volts / thermal_volts)
dopant_fraction = density * lattice**3 / 4        # 4 cations per cell
vacancy_fraction = density / 2 * lattice**3 / 8   # 8 oxygen sites per cell
charge_uc = area_charge * const.e * 1e14 * 1e6    # uC/cm^2

print(f"potential drop: {volts:.2f} V")
print(f"relative permittivity: {eps_r:.0f}")
print(f"dopant density: {density_cm3:.1e} cm^-3")
print(f"dopant density: {density:.3f} nm^-3")
print(f"vacuum permittivity: {EPS0:.5f} e/(V nm)")
print(f"square of depletion width: {width**2:.4f} nm^2")
print(f"depletion width, one side: {width:.4f} nm")
print(f"depletion width, one side: {width * 1e-7:.3e} cm")
print(f"potential at mid-layer: {volts / 4:.4f} V")
print(f"peak field: {peak_field:.4f} V/nm")
print(f"peak field: {peak_field * 10:.2f} MV/cm")
print(f"size of dopant charge per area, one side: {charge_uc:.2f} uC/cm^2")
print(f"temperature of use (rough): {temperature:.0f} K")
print(f"thermal voltage kT/e: {thermal_volts:.4f} V")
print("screening length: "
      f"{screening_length(eps_r, density, temperature):.3f} nm")
print(f"charge-equivalent width at 800 K: {thermal_width:.3f} nm")
print(f"thermal change of width: {100 * (thermal_width / width - 1):.1f} %")
print(f"charge-equivalent width at 200 K: {cold_width:.3f} nm")
print(f"interface/bulk vacancy density at 800 K: {interface_ratio:.2e}")
print(f"mean dopant spacing: {density**(-1 / 3):.3f} nm")
print(f"dopants in a cube of side width: {density * width**3:.3f}")
print(f"magnitude of one dopant's potential at width: {single:.4f} V")
print(f"trial permittivity drop: {100 * trial_drop:.0f} %")
print(f"width, uniform permittivity drop: {low_width:.3f} nm")
print(f"width, graded permittivity drop: {graded_width:.3f} nm")
print(f"ceria lattice parameter (rough): {lattice:.2f} nm")
print(f"layer width in lattice parameters: {width / lattice:.2f}")
print(f"dopant share of cation sites: {100 * dopant_fraction:.1f} %")
print(f"bulk vacancy share of oxygen sites: {100 * vacancy_fraction:.2f} %")
print("no test failed")
```

It prints:

```
potential drop: 0.30 V
relative permittivity: 30
dopant density: 1.0e+21 cm^-3
dopant density: 1.000 nm^-3
vacuum permittivity: 0.05526 e/(V nm)
square of depletion width: 0.9947 nm^2
depletion width, one side: 0.9974 nm
depletion width, one side: 9.974e-08 cm
potential at mid-layer: 0.0750 V
peak field: 0.6016 V/nm
peak field: 6.02 MV/cm
size of dopant charge per area, one side: 15.98 uC/cm^2
temperature of use (rough): 800 K
thermal voltage kT/e: 0.0689 V
screening length: 0.239 nm
charge-equivalent width at 800 K: 0.938 nm
thermal change of width: -5.9 %
charge-equivalent width at 200 K: 0.983 nm
interface/bulk vacancy density at 800 K: 1.66e-04
mean dopant spacing: 1.000 nm
dopants in a cube of side width: 0.992
magnitude of one dopant's potential at width: 0.0481 V
trial permittivity drop: 20 %
width, uniform permittivity drop: 0.892 nm
width, graded permittivity drop: 0.927 nm
ceria lattice parameter (rough): 0.54 nm
layer width in lattice parameters: 1.85
dopant share of cation sites: 3.9 %
bulk vacancy share of oxygen sites: 0.98 %
no test failed
```
